# Zero of the Nernst Coefficient under Mixed Phonon and Impurity Scattering: a numerical check

```python
"""Sign change of the weak-field isothermal Nernst coefficient.

Result under test: for 1/tau = (x^(1/2) + r x^(-3/2))/tau_a, x = energy/kT,
    N = E_y/(B_z (-dT/dx)) = (k/e) mu_H D,
    D = <x tau^2>/<tau^2> - <x tau>/<tau>,  mu_H = e<tau^2>/(m<tau>),
with averages of weight x^(3/2) exp(-x). D has one zero, r = r_star.
r is the impurity-to-acoustic scattering rate ratio at energy kT.
The material part uses atomic units inside and converts when printing.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Energy grid: x = t^2 removes the half-integer powers.
t, step = np.polynomial.legendre.leggauss(300)
t, step = 3.5 * (t + 1), 3.5 * step
x = t**2
maxwell = 2 * t * step * x**1.5 * np.exp(-x)


def mean(g, weight=maxwell):
    return np.sum(weight * g) / np.sum(weight)


def tau_mixed(energy, r):
    return energy**1.5 / (energy**2 + r)


def nernst_factor(s, h, drag=0.0, weight=maxwell):
    """s: kernel of sigma_xx, h: kernel of sigma_xy, drag: extra energy."""
    e = x + drag
    return (np.sum(weight * e * h) / np.sum(weight * h)
            - np.sum(weight * e * s) / np.sum(weight * s))


def factor_of_ratio(r):
    tau = tau_mixed(x, r)
    return nernst_factor(tau, tau**2)


def zero_ratio(extra=lambda r: 0.0, drag=0.0, field=0.0, weight=maxwell):
    def f(log_r):
        r = np.exp(log_r)
        tau = 1 / (1 / tau_mixed(x, r) + extra(r))
        den = 1 + (field * tau)**2
        return nernst_factor(tau / den, tau**2 / den, drag, weight)
    return np.exp(brentq(f, np.log(0.02), np.log(200.0)))


r_star = zero_ratio()

# ---- Test: drift ansatz satisfies the Boltzmann equation (m = k = 1) ----


def drift(energy, force, charge, field, r):
    """Solve u/tau = force + charge u x B for arrays of energies."""
    energy = np.atleast_1d(energy)
    inv = 1 / tau_mixed(energy, r)
    mat = np.zeros((energy.size, 2, 2))
    mat[:, 0, 0] = mat[:, 1, 1] = inv
    mat[:, 0, 1], mat[:, 1, 0] = -charge * field, charge * field
    return np.linalg.solve(mat, force[:, :, None])[:, :, 0]


def boltzmann_residual(charge):
    mu0, dmu, dT, field, r = -2.0, 0.3, 0.2, 0.7, 1.3
    E = np.array([0.4, -0.25, 0.0])
    p = np.array([0.9, -0.6, 1.1])

    def f0(pos, mom):
        return np.exp((mu0 + dmu * pos - mom @ mom / 2) / (1 + dT * pos))

    def f1(mom):
        en = mom @ mom / 2
        force = np.array([[charge * E[0] - dmu - (en - mu0) * dT,
                           charge * E[1]]])
        u = drift(en, force, charge, field, r)[0]
        return f0(0.0, mom) * (mom[:2] @ u)

    d = 1e-4
    axes = np.eye(3) * d
    grad0 = np.array([f0(0, p + a) - f0(0, p - a) for a in axes]) / (2 * d)
    grad1 = np.array([f1(p + a) - f1(p - a) for a in axes]) / (2 * d)
    magnetic = charge * np.cross(p, [0, 0, field])
    collision = f1(p) / tau_mixed(p @ p / 2, r)
    total = (p[0] * (f0(d, p) - f0(-d, p)) / (2 * d)
             + charge * E @ grad0 + magnetic @ grad1 + collision)
    return abs(total) / (abs(collision) + abs(magnetic @ grad1))


assert max(boltzmann_residual(q) for q in (-1, 1)) < 1e-6

# ---- Test: the energy average equals a momentum-space integral ----
g, wg = np.polynomial.hermite.hermgauss(60)
px, py, pz = np.meshgrid(g, g, g, indexing="ij")
w3 = wg[:, None, None] * wg[None, :, None] * wg[None, None, :]
en3 = px**2 + py**2 + pz**2
direct = np.sum(w3 * 2 * px**2 * tau_mixed(en3, 1.5)) / np.sum(w3)
assert abs(direct / mean(tau_mixed(x, 1.5)) - 1) < 3e-4

# ---- Test: direct solution in a field, both charges, and Onsager ----


def solve_bar(charge, r, field, eta=-5.0):
    def response(force):
        u = drift(x, force, charge, field, r)
        return (np.array([mean(u[:, 0]), mean(u[:, 1])]),
                mean(u[:, 1] * (x - eta)))
    ones, zeros = np.ones_like(x), np.zeros_like(x)
    ex = response(charge * np.column_stack([ones, zeros]))
    ey = response(charge * np.column_stack([zeros, ones]))
    thermal = response(np.column_stack([-(x - eta), zeros]))
    sigma = charge * np.column_stack([ex[0], ey[0]])
    e_open = np.linalg.solve(sigma, -charge * thermal[0])
    e_driven = np.linalg.solve(sigma, np.array([1.0, 0.0]))
    heat_y = e_driven[0] * ex[1] + e_driven[1] * ey[1]
    return -e_open[1] / field, heat_y


for r_test in (0.2, 20.0):
    tau = tau_mixed(x, r_test)
    formula = mean(tau**2) / mean(tau) * factor_of_ratio(r_test)
    for q in (-1, 1):
        nernst, heat_y = solve_bar(q, r_test, 1e-3)
        assert abs(nernst / formula - 1) < 1e-4
        assert abs(heat_y / (-nernst * 1e-3) - 1) < 1e-6

# ---- Test: limits, one sign change, and Hall-mobility maximum ----
limit_ac, limit_imp = factor_of_ratio(1e-8), factor_of_ratio(1e8)
assert abs(limit_ac + 0.5) < 1e-3 and abs(limit_imp - 1.5) < 1e-3
scan = np.array([factor_of_ratio(r) for r in np.logspace(-6, 6, 400)])
assert np.count_nonzero(np.diff(np.sign(scan))) == 1


def frozen_hall(theta):
    """Hall mobility at carrier temperature theta, tau(energy) held fixed."""
    def integral(power):
        return quad(lambda e: e**1.5 * tau_mixed(e, 1.0)**power
                    * np.exp(-e / theta), 0, 60 * theta,
                    epsabs=0, epsrel=1e-10, limit=200)[0]
    return integral(2) / integral(1)


peak = minimize_scalar(lambda s: -frozen_hall(np.exp(s)),
                       bounds=(-3, 3), method="bounded",
                       options={"xatol": 1e-7})
r_from_peak = np.exp(-2 * peak.x)
assert abs(r_from_peak / r_star - 1) < 1e-3

# ---- Rough typical germanium parameters, atomic units inside ----
pc = sc.physical_constants
hartree, bohr = pc["Hartree energy"][0], pc["Bohr radius"][0]
time_au = pc["atomic unit of time"][0]
velocity_au = pc["atomic unit of velocity"][0]
field_au = pc["atomic unit of electric field"][0]
ev = sc.e / hartree
cm3 = (bohr * 100)**-3          # atomic density unit in cm^-3
mobility_unit = velocity_au / field_au * 1e4

temperature, field_tesla = 200.0, 0.5
m_long, m_trans, valleys, kappa = 1.6, 0.08, 4, 16.0
mass = (m_long * m_trans**2)**(1 / 3)
e1_ev, density_si, sound_si = 11.0, 5300.0, 5400.0
optical_ev, optical_coupling = 0.037, 5.5      # eV, eV/angstrom
free_fraction, phonon_life = 0.2, 1e-10
donor_ev, lattice_heat = 0.010, 100.0          # eV, W/(m K)
kT = sc.k * temperature / hartree
e1 = e1_ev * ev
rho, sound = density_si * bohr**3 / sc.m_e, sound_si / velocity_au


def dos(energy, m=mass):
    """States per volume and energy, one spin, one valley."""
    return m**1.5 * np.sqrt(energy) / (np.sqrt(2) * np.pi**2)


def acoustic_rate(energy, temp=kT):
    return 2 * np.pi * e1**2 * temp / (rho * sound**2) * dos(energy)


def screening(n):
    return 4 * np.pi * n / (kappa * kT)


def bh_log(energy, n):
    b = 8 * mass * energy / screening(n)
    return np.log1p(b) - b / (1 + b)


def impurity_rate(energy, n_imp, log):
    return (np.pi * n_imp * log
            / (np.sqrt(2 * mass) * kappa**2 * energy**1.5))


def ellipsoid_rates(energy, n_imp, n, ml, mt):
    """Two-time approximation: one rate along the valley axis, one across.

    Coupling to higher angular functions is left out. For the germanium
    parameters above, including it raises the density at the zero from
    about 2.1e16 to 3.1e16 cm^-3.
    """
    z, wz = np.polynomial.legendre.leggauss(80)
    z, wz = (z + 1) / 2, wz / 2
    a = 4 * energy[:, None] * (mt * (1 - z**2) + ml * z**2)
    b = 2 * a / screening(n)
    angular = (np.log1p(b) - b / (1 + b)) / a**2
    pre = (np.pi * n_imp * (4 * np.pi / kappa)**2
           * dos(energy, (ml * mt**2)**(1 / 3)))
    return (pre * (angular @ (3 * z**2 * wz)),
            pre * (angular @ (1.5 * (1 - z**2) * wz)))


rate_a = acoustic_rate(kT)
tau_a = 1 / rate_a

# Test: elastic acoustic rate against absorption plus emission integrals.
k_th = np.sqrt(2 * mass * kT)


def planck(q):
    return 1 / np.expm1(sound * q / kT)


absorb = quad(lambda q: q**2 * planck(q), 0,
              2 * k_th + 2 * mass * sound, epsabs=0)[0]
emit = quad(lambda q: q**2 * (planck(q) + 1), 0,
            2 * k_th - 2 * mass * sound, epsabs=0)[0]
inelastic = e1**2 * mass / (4 * np.pi * rho * sound * k_th) * (absorb + emit)
assert abs(inelastic / rate_a - 1) < 0.01

# Density at which the constant-logarithm model reaches r_star.


def model_ratio(n_imp):
    log = bh_log(3 * kT, free_fraction * n_imp)
    return impurity_rate(kT, n_imp, log) / rate_a


n_star = np.exp(brentq(lambda s: model_ratio(np.exp(s)) - r_star,
                       np.log(1e-11), np.log(1e-6)))
n_free = free_fraction * n_star
log_star = bh_log(3 * kT, n_free)

# Test: impurity rate against the angular integral of the Born cross section.


def born_rate(energy):
    k2, qs2 = 2 * mass * energy, screening(n_free)
    section = quad(lambda u: 2 * np.pi * u
                   * (2 * mass / kappa / (2 * k2 * u + qs2))**2,
                   0, 2, epsabs=0, limit=300, points=[qs2 / k2])[0]
    return n_star * np.sqrt(k2) / mass * section


for e_test in (kT, 3 * kT):
    born = born_rate(e_test)
    closed = impurity_rate(e_test, n_star, bh_log(e_test, n_free))
    both = ellipsoid_rates(np.array([e_test]), n_star, n_free, mass, mass)
    assert abs(closed / born - 1) < 1e-6
    assert max(abs(v[0] / born - 1) for v in both) < 1e-6

# Real Hall peak: T^(-3) scaling of r against a direct temperature search.


def hall_time(r):
    tau = tau_mixed(x, r)
    return mean(tau**2) / mean(tau)


scaled = minimize_scalar(lambda s: -np.exp(s / 2) * hall_time(np.exp(s)),
                         bounds=(np.log(0.05), np.log(500)),
                         method="bounded", options={"xatol": 1e-8})
r_hall = np.exp(scaled.x)
t_hall = temperature * (r_star / r_hall)**(1 / 3)


def hall_at(temp_k):
    temp = kT * temp_k / temperature
    rate = (acoustic_rate(x * temp, temp)
            + impurity_rate(x * temp, n_star, log_star))
    return mean(rate**-2) / mean(1 / rate)


direct_peak = minimize_scalar(lambda T: -hall_at(T) / hall_at(temperature),
                              bounds=(40, 600), method="bounded",
                              options={"xatol": 1e-5})
assert abs(direct_peak.x / t_hall - 1) < 1e-3

# ---- Size of neglected effects ----


def density_zero(kernels):
    f = lambda s: nernst_factor(*kernels(np.exp(s)))
    return np.exp(brentq(f, np.log(n_star / 30), np.log(30 * n_star)))


def bh_kernels(n_imp):
    log = bh_log(x * kT, free_fraction * n_imp)
    tau = 1 / (acoustic_rate(x * kT) + impurity_rate(x * kT, n_imp, log))
    return tau, tau**2


def cw_kernels(n_imp):
    log = np.log1p((kappa * x * kT * n_imp**(-1 / 3))**2)
    tau = 1 / (acoustic_rate(x * kT) + impurity_rate(x * kT, n_imp, log))
    return tau, tau**2


def valley_kernels(n_imp):
    il, it = ellipsoid_rates(x * kT, n_imp, free_fraction * n_imp,
                             m_long, m_trans)
    ac = acoustic_rate(x * kT)
    bl, bt = 1 / (ac + il) / m_long, 1 / (ac + it) / m_trans
    return bl + 2 * bt, bt**2 + 2 * bl * bt


n_bh, n_cw, n_valley = map(density_zero,
                           (bh_kernels, cw_kernels, valley_kernels))
r_bh = impurity_rate(kT, n_bh, bh_log(kT, free_fraction * n_bh)) / rate_a

w_op = optical_ev * ev
coupling = optical_coupling * ev * bohr / sc.angstrom
n_op = 1 / np.expm1(w_op / kT)
optical = (np.pi * coupling**2 / (rho * w_op)
           * (n_op * dos(x * kT + w_op)
              + (n_op + 1) * dos(np.maximum(x * kT - w_op, 0)))) / rate_a
r_optical = zero_ratio(extra=lambda r: optical)
drag_size = mass * sound**2 * (phonon_life / time_au) / (kT * tau_a)
r_drag = zero_ratio(drag=drag_size / t)
r_ee = zero_ratio(extra=lambda r: free_fraction * r)
n_band = 2 * valleys * (mass * kT / (2 * np.pi))**1.5
eta = np.log(n_free / n_band)
fermi = 2 * t * step * x**1.5 / (4 * np.cosh((x - eta) / 2)**2)
r_fermi = zero_ratio(weight=fermi)
tau_si = tau_a * time_au
cyclotron = sc.e * field_tesla * tau_si / (mass * sc.m_e)
r_field = zero_ratio(field=cyclotron)
neutral = 2 * n_free / n_band * np.exp(donor_ev * ev / kT)

tau = tau_mixed(x, r_star)
mu_drift = mean(tau) * tau_a / mass * mobility_unit
mu_hall = hall_time(r_star) * tau_a / mass * mobility_unit
mu_acoustic = mean(x**-0.5) * tau_a / mass * mobility_unit
spread = mean(x**2 * tau) - mean(x * tau)**2 / mean(tau)
heat_e = (n_free / bohr**3 * sc.k**2 * temperature
          / (mass * sc.m_e) * spread * tau_si)


def nernst_uv(r):
    mu_si = hall_time(r) * tau_a / mass * mobility_unit * 1e-4
    return sc.k / sc.e * mu_si * factor_of_ratio(r) * 1e6


assert nernst_uv(r_star / 3) < 0 < nernst_uv(3 * r_star)
slope = (factor_of_ratio(r_star * 1.001)
         - factor_of_ratio(r_star / 1.001)) / (2 * np.log(1.001))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("r_star, rate ratio at kT", r_star, digits=7)
show("r_star from frozen-rate Hall maximum", r_from_peak, digits=6)
show("rate ratio at 3kT/2 for r_star", r_star / 2.25, digits=5)
show("D in acoustic limit", limit_ac)
show("D in impurity limit", limit_imp)
show("dD/dln r at zero", slope)
show("<x tau>/<tau> at zero", mean(x * tau) / mean(tau), digits=6)
show("<x tau^2>/<tau^2> at zero", mean(x * tau**2) / mean(tau**2), digits=6)
show("energy of longest tau / kT", np.sqrt(3 * r_star))
show("INPUT temperature", temperature, "K")
show("INPUT longitudinal mass", m_long, "m_e")
show("INPUT transverse mass", m_trans, "m_e")
show("INPUT valleys", valleys)
show("INPUT dielectric constant", kappa)
show("INPUT acoustic deformation potential", e1_ev, "eV")
show("INPUT mass density", density_si / 1000, "g/cm3")
show("INPUT sound speed", sound_si / 1000, "km/s")
show("INPUT free electrons per ionized impurity", free_fraction)
show("thermal energy kT", kT / ev, "eV")
show("isotropic model mass", mass, "m_e")
show("acoustic rate at kT", 1e-12 / tau_si, "1/ps")
show("Coulomb logarithm factor at 3kT", log_star)
show("impurity density at zero, constant log", n_star * cm3, "cm^-3")
show("free-electron density at zero", n_free * cm3, "cm^-3")
show("acoustic-only drift mobility", mu_acoustic, "cm2/Vs")
show("drift mobility at zero", mu_drift, "cm2/Vs")
show("Hall mobility at zero", mu_hall, "cm2/Vs")
show("N, acoustic only", nernst_uv(1e-8), "uV/(K T)")
show("N at r_star/3", nernst_uv(r_star / 3), "uV/(K T)")
show("N at 3 r_star", nernst_uv(3 * r_star), "uV/(K T)")
show("r at real Hall-mobility peak", r_hall)
show("temperature of that peak, same sample", t_hall, "K")
show("zero density, Brooks-Herring log", n_bh * cm3, "cm^-3")
show("actual rate ratio at kT there", r_bh)
show("zero density, Conwell-Weisskopf log", n_cw * cm3, "cm^-3")
show("zero density, ellipsoidal valleys, two-time approximation", n_valley * cm3, "cm^-3")
show("INPUT optical phonon energy", optical_ev, "eV")
show("INPUT optical coupling", optical_coupling, "eV/angstrom")
show("zero ratio with optical phonons", r_optical)
show("INPUT phonon lifetime for drag", phonon_life * 1e12, "ps")
show("drag energy / kT at thermal energy", drag_size)
show("zero ratio with phonon drag", r_drag)
show("zero ratio with crude constant electron-electron rate", r_ee)
show("free density / band density of states", n_free / n_band)
show("zero ratio with Fermi statistics", r_fermi, digits=6)
show("INPUT finite magnetic field", field_tesla, "T")
show("Hall mobility times field", mu_hall * 1e-4 * field_tesla)
show("zero ratio in that field", r_field)
show("inelastic/elastic acoustic rate at kT", inelastic / rate_a, digits=5)
show("INPUT donor binding energy", donor_ev, "eV")
show("neutral/ionized donors", neutral)
show("INPUT lattice heat conductivity", lattice_heat, "W/(m K)")
show("electronic/lattice heat conductivity", heat_e / lattice_heat)
print("no test failed")
```

Running it gives:

```
r_star, rate ratio at kT: 1.484679
r_star from frozen-rate Hall maximum: 1.48468
rate ratio at 3kT/2 for r_star: 0.65986
D in acoustic limit: -0.5
D in impurity limit: 1.5
dD/dln r at zero: 0.1561
<x tau>/<tau> at zero: 2.55934
<x tau^2>/<tau^2> at zero: 2.55934
energy of longest tau / kT: 2.11
INPUT temperature: 200 K
INPUT longitudinal mass: 1.6 m_e
INPUT transverse mass: 0.08 m_e
INPUT valleys: 4
INPUT dielectric constant: 16
INPUT acoustic deformation potential: 11 eV
INPUT mass density: 5.3 g/cm3
INPUT sound speed: 5.4 km/s
INPUT free electrons per ionized impurity: 0.2
thermal energy kT: 0.01723 eV
isotropic model mass: 0.2172 m_e
acoustic rate at kT: 0.9338 1/ps
Coulomb logarithm factor at 3kT: 7.1
impurity density at zero, constant log: 2.728e+16 cm^-3
free-electron density at zero: 5.457e+15 cm^-3
acoustic-only drift mobility: 6525 cm2/Vs
drift mobility at zero: 3871 cm2/Vs
Hall mobility at zero: 4030 cm2/Vs
N, acoustic only: -33.12 uV/(K T)
N at r_star/3: -6.577 uV/(K T)
N at 3 r_star: 4.932 uV/(K T)
r at real Hall-mobility peak: 16.16
temperature of that peak, same sample: 90.25 K
zero density, Brooks-Herring log: 3.292e+16 cm^-3
actual rate ratio at kT there: 1.467
zero density, Conwell-Weisskopf log: 6.133e+16 cm^-3
zero density, ellipsoidal valleys, two-time approximation: 2.093e+16 cm^-3
INPUT optical phonon energy: 0.037 eV
INPUT optical coupling: 5.5 eV/angstrom
zero ratio with optical phonons: 2.346
INPUT phonon lifetime for drag: 100 ps
drag energy / kT at thermal energy: 0.1951
zero ratio with phonon drag: 1.516
zero ratio with crude constant electron-electron rate: 1.441
free density / band density of states: 0.000987
zero ratio with Fermi statistics: 1.48526
INPUT finite magnetic field: 0.5 T
Hall mobility times field: 0.2015
zero ratio in that field: 1.475
inelastic/elastic acoustic rate at kT: 0.99757
INPUT donor binding energy: 0.01 eV
neutral/ionized donors: 0.003526
INPUT lattice heat conductivity: 100 W/(m K)
electronic/lattice heat conductivity: 1.045e-05
no test failed
```
